# Why the electron mass of bixbyite In2O3 is isotropic: a program that tests the result

```python
"""Result under test: at a nondegenerate Gamma minimum of bixbyite (space group
Ia-3, point group T_h) the inverse-mass tensor is a multiple of the unit tensor,
although each indium site is distorted and there is no fourfold axis.
Model: In s and O p orbitals on the bixbyite lattice, H(k) = sum V exp(i k.r).
Units: nm, eV, 1/nm. Inverse masses are m0/m, with m0 the free-electron mass.
CB is the index of the lowest conduction band. A site share is the part of the
second derivative of the energy whose left-hand orbital lies on that site."""
import numpy as np
from types import SimpleNamespace
from scipy import constants as sc

HB = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/(2 m0), eV nm^2
A_LAT, IN_X, O_POS = 1.01, 0.466, (0.390, 0.154, 0.382)   # rough In2O3 values
E_S, V_SP, V_PPS, V_PPP = 4.0, 2.5, 0.5, -0.1     # round model parameters, eV
D_IO, CUT_IO, D_OO, CUT_OO = 0.217, 0.34, 0.28, 0.40      # nm
N_IN, N_SITE, N_ORB, CB = 16, 40, 88, 72
ZERO = np.zeros(3)

C3 = np.array([[0, 0, 1], [1, 0, 0], [0, 1, 0]])  # threefold axis [111]
C2Z, C2Y = np.diag([-1, -1, 1]), np.diag([-1, 1, -1])
C4Z = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1]])
TWOFOLD = [(np.eye(3, dtype=int), (0, 0, 0)), (C2Z, (.5, 0, .5)),
           (C2Y, (0, .5, .5)), (C2Z @ C2Y, (.5, .5, 0))]
OPS = [(s * D @ np.linalg.matrix_power(C3, n), np.array(t))
       for D, t in TWOFOLD for n in range(3) for s in (1, -1)]


def same_site(p, q):
    """True if p and q differ by a body-centred lattice vector."""
    return any(np.allclose(p - q - c, np.round(p - q - c), atol=1e-6)
               for c in (0.0, 0.5))


def first_orbital(site):
    return site if site < N_IN else N_IN + 3 * (site - N_IN)


def taper(d, d0, cut):
    """Smooth distance law: 1 at d0, 0 at the cutoff."""
    return ((cut**2 - d**2) / (cut**2 - d0**2))**2


def build(oxygen=O_POS, in_x=IN_X, deform=np.eye(3)):
    frac = []
    for seed in ((.25, .25, .25), (in_x, 0, .25), oxygen):
        for R, t in OPS:
            p = (R @ np.array(seed) + t) % 1.0
            if not any(same_site(p, q) for q in frac):
                frac.append(p)
    assert len(frac) == N_SITE
    frac = np.array(frac)
    g = np.arange(-2, 3)
    cells = np.array(np.meshgrid(g, g, g)).reshape(3, -1).T.astype(float)
    cells = np.vstack([cells, cells + 0.5])
    pos, shift = A_LAT * frac @ deform.T, A_LAT * cells @ deform.T
    vec = pos[None, :, None] + shift[None, None] - pos[:, None, None]
    dist = np.linalg.norm(vec, axis=-1)
    rows, cols = list(range(N_IN)), list(range(N_IN))
    amps, vecs = [E_S] * N_IN, [ZERO] * N_IN
    for i, j, t in np.argwhere((dist > 1e-6) & (dist < CUT_OO)):
        r, d = vec[i, j, t], dist[i, j, t]
        n = r / d
        if i >= N_IN and j >= N_IN:
            nn = np.outer(n, n)
            block = taper(d, D_OO, CUT_OO) * (V_PPS * nn + V_PPP * (np.eye(3) - nn))
        elif (i < N_IN) != (j < N_IN) and d < CUT_IO:
            w = V_SP * taper(d, D_IO, CUT_IO)
            block = w * n[None, :] if i < N_IN else -w * n[:, None]
        else:
            continue
        for (p, q), amp in np.ndenumerate(block):
            rows.append(first_orbital(i) + p)
            cols.append(first_orbital(j) + q)
            amps.append(amp)
            vecs.append(r)
    return SimpleNamespace(rows=np.array(rows), cols=np.array(cols),
                           amp=np.array(amps), vec=np.array(vecs),
                           frac=frac, dist=dist)


def matrix(m, k, weight=1.0):
    H = np.zeros((N_ORB, N_ORB), complex)
    np.add.at(H, (m.rows, m.cols), m.amp * weight * np.exp(1j * m.vec @ k))
    return H


def level(m, k):
    return np.linalg.eigvalsh(matrix(m, k))[CB]


def unit(v):
    return np.array(v, float) / np.linalg.norm(v)


def curvature(energy, direction, q=0.05):
    """m0/m along a direction, by extrapolated finite differences."""
    n, e0 = unit(direction), energy(ZERO)
    one, two = [(energy(s * q * n) - e0) / (s * q)**2 for s in (1, 2)]
    return (4 * one - two) / 3 / HB


SITE = np.array(list(range(N_IN)) + [N_IN + j // 3 for j in range(N_ORB - N_IN)])


def mass_shares(m):
    """Site shares of the m0/m tensor from second-order perturbation theory."""
    E, U = np.linalg.eigh(matrix(m, ZERO))
    c, keep = U[:, CB], np.arange(N_ORB) != CB
    W = U[:, keep]
    d1 = [matrix(m, ZERO, 1j * m.vec[:, a]) for a in range(3)]
    out = np.zeros((N_SITE, 3, 3))
    for b in range(3):
        response = W @ ((W.conj().T @ (d1[b] @ c)) / (E[CB] - E[keep]))
        for a in range(3):
            d2 = matrix(m, ZERO, -m.vec[:, a] * m.vec[:, b])
            part = (c.conj() * (d2 @ c + 2 * d1[a] @ response)).real
            np.add.at(out[:, a, b], SITE, part)
    return (out + out.transpose(0, 2, 1)) / 2 / (2 * HB)


def spread(T):
    """Largest deviation from a multiple of the unit tensor, relative."""
    mean = np.trace(T) / 3
    return np.abs(T - mean * np.eye(3)).max() / abs(mean)


# ---- symmetric tensors left free by chosen axes
def free_components(generators):
    columns = []
    for a in range(3):
        for b in range(a, 3):
            S = np.zeros((3, 3))
            S[a, b] = S[b, a] = 1
            columns.append(np.concatenate([(R @ S @ R.T - S).ravel()
                                           for R in generators]))
    return 6 - np.linalg.matrix_rank(np.array(columns).T)


C3_OTHER = C2Z @ C3 @ C2Z.T
n_one, n_two = free_components([C3]), free_components([C3, C3_OTHER])
n_c2 = free_components([C2Z, C2Y])
assert (n_one, n_two, n_c2) == (2, 1, 3)
print("Free masses, one threefold axis:", n_one)
print("Free masses, two threefold axes:", n_two)
print("Free masses, twofold axes only:", n_c2)

# ---- invariant polynomials in k, and constants of the linear strain response
TH = [R for R, t in OPS]
OH = TH + [R @ C4Z for R in TH]


def invariant_count(group, degree):
    total = 0.0
    for R in group:
        c, h = np.poly(R), [0.0, 0.0, 1.0]
        for _ in range(degree):
            h.append(-c[1] * h[-1] - c[2] * h[-2] - c[3] * h[-3])
        total += h[-1]
    return int(round(np.real(total) / len(group)))


def strain_constants(group):
    chi = [(np.trace(R)**2 + np.trace(R @ R)) / 2 for R in group]
    return int(round(np.mean(np.square(chi))))


counts = [[invariant_count(G, d) for d in (2, 4, 6)] for G in (TH, OH)]
strains = [strain_constants(G) for G in (TH, OH)]
assert counts == [[1, 2, 4], [1, 2, 3]] and strains == [4, 3]
x, y, z = np.random.default_rng(1).normal(size=3)


def extra(v):
    a, b, c = np.square(v)
    return (a - b) * (b - c) * (c - a)


assert all(np.isclose(extra(R @ np.array([x, y, z])), extra((x, y, z))) for R in TH)
assert np.isclose(extra(C4Z @ np.array([x, y, z])), -extra((x, y, z)))
print("Invariants of order 2, 4, 6 in T_h:", counts[0], " in O_h:", counts[1])
print("Strain-response constants in T_h, O_h:", strains)

# ---- the crystal model
base = build()
H0 = matrix(base, ZERO)
assert np.allclose(H0, H0.conj().T)
E0 = np.linalg.eigvalsh(H0)
gap, above = E0[CB] - E0[CB - 1], E0[CB + 1] - E0[CB]
assert gap > 1 and above > 0.1
rng = np.random.default_rng(7)
zone = rng.uniform(-1, 1, (200, 3)) * 2 * np.pi / A_LAT
assert min(level(base, k) for k in zone) > E0[CB]
k_test = np.array([0.9, 0.5, -0.3])
assert abs(level(base, C3 @ k_test) - level(base, k_test)) < 1e-10
print(f"Lattice constant: {A_LAT} nm; In x: {IN_X}; O x,y,z: {O_POS}")
print(f"E_s-E_p, V_sp, V_pp_sigma, V_pp_pi: {E_S}, {V_SP}, {V_PPS}, {V_PPP} eV")
print(f"Reference lengths In-O, O-O: {D_IO}, {D_OO} nm; cutoffs {CUT_IO}, {CUT_OO} nm")
for name, s in (("8b", 0), ("24d", 4)):
    six = np.sort(base.dist[s, N_IN:].ravel())[:6]
    print(f"Six In-O lengths at {name} site (nm):", np.round(six, 4))
print(f"Gap at Gamma: {gap:.3f} eV; next conduction level higher by {above:.3f} eV")

shares = mass_shares(base)
tensor = shares.sum(axis=0)
inv_mass = np.trace(tensor) / 3
mass = 1 / inv_mass
assert spread(tensor) < 1e-8 and inv_mass > 0
dirs = [(1, 0, 0), (1, 1, 0), (1, 1, 1), (3, -1, 2)]
numeric = [curvature(lambda k: level(base, k), d) for d in dirs]
assert np.allclose(numeric, inv_mass, rtol=1e-5)
print("m0/m tensor diagonal:", np.round(np.diag(tensor), 5))
print(f"Largest relative departure from isotropy: {spread(tensor):.1e}")
print("m/m0 by finite differences [100],[110],[111],[3-12]:",
      np.round(1 / np.array(numeric), 5))
print(f"Effective mass m*/m0: {mass:.4f}")

# ---- anisotropic site shares, rotated copies, isotropic sums
s8, s24 = np.linalg.eigvalsh(shares[0]), np.linalg.eigvalsh(shares[4])
assert min(np.diff(s8)) < 1e-8 < max(np.diff(s8))
assert np.ptp(s24) > 0.01 * abs(s24.mean())
for s in range(N_SITE):
    image = next(j for j in range(N_SITE)
                 if same_site(C3 @ base.frac[s], base.frac[j]))
    assert np.allclose(shares[image], C3 @ shares[s] @ C3.T, atol=1e-8)
groups = [shares[:4].sum(0), shares[4:16].sum(0), shares[16:].sum(0)]
for G in groups:
    assert np.abs(G - np.trace(G) / 3 * np.eye(3)).max() < 1e-8
print("Principal m0/m shares of one 8b In:", np.round(s8, 4))
print("Principal m0/m shares of one 24d In:", np.round(s24, 4))
print("Summed m0/m shares, 4 In 8b, 12 In 24d, 24 O:",
      [round(float(np.trace(G) / 3), 4) for G in groups])

# ---- other internal coordinates in the same space group
alt_o, alt_x = (0.385, 0.165, 0.390), 0.450
alt = mass_shares(build(alt_o, alt_x)).sum(0)
assert spread(alt) < 1e-8 and abs(alt[0, 0] / inv_mass - 1) > 1e-4
print(f"Changed coordinates In x {alt_x}, O {alt_o}: m*/m0 = {1 / alt[0, 0]:.4f},"
      f" departure {spread(alt):.1e}")

# ---- strain removes threefold axes
strain = 0.01
Tz = mass_shares(build(deform=np.diag([1, 1, 1 + strain]))).sum(0)
mz = 1 / np.diag(Tz)
assert np.abs(Tz - np.diag(np.diag(Tz))).max() < 1e-8
assert abs(mz[2] / mz[0] - 1) > 1e-4 and abs(mz[1] / mz[0] - 1) > 1e-6
n111 = unit((1, 1, 1))
T1 = mass_shares(build(deform=np.eye(3) + strain * np.outer(n111, n111))).sum(0)
along = n111 @ T1 @ n111
across = [v @ T1 @ v for v in (unit((1, -1, 0)), unit((1, 1, -2)))]
assert np.allclose(T1 @ n111, along * n111, atol=1e-8)
assert abs(across[0] - across[1]) < 1e-8 and abs(along / across[0] - 1) > 1e-4
print(f"Stretch {strain:.0%} along z: m_x, m_y, m_z (m0):", np.round(mz, 5))
print(f"Stretch {strain:.0%} along [111]: m along, across (m0):"
      f" {1 / along:.5f}, {1 / across[0]:.5f}")

# ---- spin-orbit coupling on oxygen
LAMBDA = 0.3
eps = np.zeros((3, 3, 3))
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps[a, b, c], eps[a, c, b] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LS = sum(np.kron(-1j * eps[a], pauli[a]) / 2 for a in range(3))
H_SO = np.zeros((2 * N_ORB, 2 * N_ORB), complex)
H_SO[2 * N_IN:, 2 * N_IN:] = LAMBDA * np.kron(np.eye(N_SITE - N_IN), LS)


def spin_level(k):
    pair = np.linalg.eigvalsh(np.kron(matrix(base, k), np.eye(2)) + H_SO)
    assert abs(pair[2 * CB + 1] - pair[2 * CB]) < 1e-10
    return pair[2 * CB]


so = np.array([curvature(spin_level, d) for d in dirs])
assert np.ptp(so) / so.mean() < 1e-5 and abs(so.mean() / inv_mass - 1) > 1e-6
print(f"With O spin-orbit {LAMBDA} eV: m*/m0 = {1 / so.mean():.5f},"
      f" relative spread {np.ptp(so) / so.mean():.1e}")

# ---- a threefold level does not have one isotropic mass
E, U = np.linalg.eigh(H0)
top = next(i for i in range(CB - 3, 0, -1) if E[i + 2] - E[i] < 1e-8
           and E[i + 3] - E[i + 2] > 1e-3 and E[i] - E[i - 1] > 1e-3)
T3, rest = U[:, top:top + 3], np.r_[0:top, top + 3:N_ORB]


def triplet(direction):
    proj = base.vec @ unit(direction)
    D1, D2 = matrix(base, ZERO, 1j * proj), matrix(base, ZERO, -proj**2)
    assert np.abs(T3.conj().T @ D1 @ T3).max() < 1e-8
    X = U[:, rest].conj().T @ D1 @ T3
    W = T3.conj().T @ D2 @ T3 / 2 + X.conj().T @ (X / (E[top] - E[rest])[:, None])
    return np.linalg.eigvalsh(W) / HB


t100, t110, t111 = [triplet(d) for d in dirs[:3]]
assert np.abs(t100 - t111).max() > 1e-2
assert np.allclose([t100.sum(), t110.sum()], t111.sum(), atol=1e-6)
print(f"Threefold valence level lies {E[CB] - E[top]:.3f} eV below the minimum")
print("Its m0/m along [100]:", np.round(t100, 4), f"sum {t100.sum():.4f}")
print("Its m0/m along [111]:", np.round(t111, 4), f"sum {t111.sum():.4f}")


# ---- order at which cubic warping and the missing fourfold axes appear
def difference(k, d1, d2):
    return level(base, k * unit(d1)) - level(base, k * unit(d2))


warp = [difference(k, (1, 0, 0), (1, 1, 1)) for k in (0.3, 0.6)]
four = [difference(k, (2, 1, 0), (1, 2, 0)) for k in (0.3, 0.6)]
p_warp, p_four = [np.log2(abs(v[1] / v[0])) for v in (warp, four)]
assert abs(p_warp - 4) < 0.3 and abs(p_four - 6) < 0.3
print(f"Power of k, [100] against [111]: {p_warp:.2f}")
print(f"Power of k, fourfold partners [210] against [120]: {p_four:.2f}")

# ---- transparent-conductor film: size of the neglected effects
density, mobility, temperature = 1e20, 50.0, 300.0     # cm^-3, cm^2/Vs, K
kF = (3 * np.pi**2 * density * 1e-21)**(1 / 3)
parabolic = HB * kF**2 / mass
filled = [level(base, kF * unit(d)) - E0[CB] for d in dirs[:3]]
step = 1e-3
slope = (level(base, np.array([kF + step, 0, 0]))
         - level(base, np.array([kF - step, 0, 0]))) / (2 * step)
tau = mass * sc.m_e * mobility * 1e-4 / sc.e
print(f"Density {density:.0e} cm^-3, mobility {mobility} cm2/Vs, T {temperature} K")
print(f"Fermi wavevector: {kF:.4f} 1/nm; parabolic Fermi energy: {parabolic:.4f} eV")
print("Band energy at that k along [100],[110],[111] (eV):", np.round(filled, 5))
print(f"Mass hbar^2 k/(dE/dk) there along [100]: {2 * HB * kF / slope:.4f} m0")
print(f"Warping [100]-[111] there: {(filled[0] - filled[2]) * 1e3:.3f} meV")
print(f"Fourfold-partner difference there: "
      f"{difference(kF, (2, 1, 0), (1, 2, 0)) * 1e3:.2e} meV")
print(f"Thermal energy kT: {sc.k * temperature / sc.e * 1e3:.2f} meV")
print(f"Scattering time with band-minimum mass: {tau * 1e15:.2f} fs; hbar/tau: "
      f"{sc.hbar / tau / sc.e * 1e3:.1f} meV")
print("every check passed")
```

Running it gives:

```
Free masses, one threefold axis: 2
Free masses, two threefold axes: 1
Free masses, twofold axes only: 3
Invariants of order 2, 4, 6 in T_h: [1, 2, 4]  in O_h: [1, 2, 3]
Strain-response constants in T_h, O_h: [4, 3]
Lattice constant: 1.01 nm; In x: 0.466; O x,y,z: (0.39, 0.154, 0.382)
E_s-E_p, V_sp, V_pp_sigma, V_pp_pi: 4.0, 2.5, 0.5, -0.1 eV
Reference lengths In-O, O-O: 0.217, 0.28 nm; cutoffs 0.34, 0.4 nm
Six In-O lengths at 8b site (nm): [0.2172 0.2172 0.2172 0.2172 0.2172 0.2172]
Six In-O lengths at 24d site (nm): [0.2129 0.2129 0.2188 0.2188 0.2211 0.2211]
Gap at Gamma: 3.480 eV; next conduction level higher by 3.400 eV
m0/m tensor diagonal: [4.80842 4.80842 4.80842]
Largest relative departure from isotropy: 5.6e-16
m/m0 by finite differences [100],[110],[111],[3-12]: [0.20797 0.20797 0.20797 0.20797]
Effective mass m*/m0: 0.2080
Principal m0/m shares of one 8b In: [0.2596 0.3104 0.3104]
Principal m0/m shares of one 24d In: [0.2644 0.3339 0.3637]
Summed m0/m shares, 4 In 8b, 12 In 24d, 24 O: [1.1739, 3.8479, -0.2134]
Changed coordinates In x 0.45, O (0.385, 0.165, 0.39): m*/m0 = 0.2636, departure 7.0e-16
Stretch 1% along z: m_x, m_y, m_z (m0): [0.21305 0.21292 0.20605]
Stretch 1% along [111]: m along, across (m0): 0.20985, 0.21128
With O spin-orbit 0.3 eV: m*/m0 = 0.20740, relative spread 6.2e-10
Threefold valence level lies 3.480 eV below the minimum
Its m0/m along [100]: [-1.2125  0.7729  3.1903] sum 2.7507
Its m0/m along [111]: [-0.7868  1.7688  1.7688] sum 2.7507
Power of k, [100] against [111]: 4.01
Power of k, fourfold partners [210] against [120]: 5.95
Density 1e+20 cm^-3, mobility 50.0 cm2/Vs, T 300.0 K
Fermi wavevector: 1.4360 1/nm; parabolic Fermi energy: 0.3778 eV
Band energy at that k along [100],[110],[111] (eV): [0.33779 0.3375  0.33737]
Mass hbar^2 k/(dE/dk) there along [100]: 0.2581 m0
Warping [100]-[111] there: 0.425 meV
Fourfold-partner difference there: 7.61e-04 meV
Thermal energy kT: 25.85 meV
Scattering time with band-minimum mass: 5.91 fs; hbar/tau: 111.3 meV
every check passed
```
